**Band bending of fully depleted grains: sphere against slab**

For donor density \(N\), permittivity \(\varepsilon\) and electron charge magnitude \(e\), a depleted sphere of radius \(R\) has centre-to-surface band bending \(2\pi e^2NR^2/(3\varepsilon)\), one third of that of a slab of thickness \(2R\) depleted from both faces. The program asserts both formulas against direct Coulomb integrals over a ball and a very wide disc, whose ratio comes out as 0.33337. It also solves the Poisson equation with mobile electrons and self-consistent surface traps, and asserts that the ratio stays near one third at 300 K and 400 K. At a higher doping, where the traps can no longer deplete the slab, it asserts that the law fails; the ratio there is 0.691. For a silicon grain 50 nm wide with \(N=5\times10^{17}\ \mathrm{cm^{-3}}\), the output gives 0.0806 eV for the sphere and 0.2417 eV for the slab. Randomly placed donors confirm the relative scatter \(2/\sqrt M\) for a mean of \(M\) donors per sphere, about 0.35 here. The program also sizes the effects of a cubic shape, zero-point energy, tunnelling and the surface field.

## Verification by program

```python
"""Band bending of fully depleted grains (Gaussian units, energies in eV, lengths in nm).
Result under test: with donor density N, permittivity eps and electron charge e,
  sphere of radius R:       Phi = 2 pi e^2 N R^2 / (3 eps)
  slab of thickness 2R:     Phi = 2 pi e^2 N R^2 / eps     (depleted from both faces)
so the ratio is 1/3. Phi is the rise of the conduction-band edge, centre to surface.
Dimension 1, 2, 3 stands for slab, long cylinder, sphere."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

pi = np.pi
E2 = sc.e / (4 * pi * sc.epsilon_0) * 1e9            # e^2 in eV nm
H2M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18            # hbar^2/m in eV nm^2
KB = sc.k / sc.e                                     # eV/K

# Rough typical parameters of polycrystalline silicon
R = 25.0                    # nm
N = 5e17 * 1e-21            # nm^-3
EPS = 11.7
TRAP_DEPTH = 0.56           # eV below the conduction band
TRAPS = 2e12 * 1e-14        # nm^-2 per grain face
M_LONG, M_LIGHT, VALLEYS = 0.92, 0.19, 6
T_ROOM, T_HOT = 300.0, 400.0
BREAKDOWN = 0.4             # MV/cm, rough, for lightly doped silicon; higher at the doping used here


def bending_sphere(n, radius):
    return 2 * pi * E2 * n * radius**2 / (3 * EPS)


def bending_slab(n, half):
    return 2 * pi * E2 * n * half**2 / EPS


def gauss(a, b, n=400):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# --- Coulomb's law summed over the charge, unit density and unit radius ---
def ball_potential(a):
    """Potential at distance a from the centre of a ball; cos(angle) = 1 - s^2."""
    s, ws = gauss(0, np.sqrt(2))
    total = 0.0
    for lo, hi in ((0, a), (a, 1)):
        if hi > lo:
            r, wr = gauss(lo, hi)
            dist = np.sqrt((a - r[:, None])**2 + 2 * a * r[:, None] * s**2)
            total += 2 * pi * (wr * r**2) @ (2 * s / dist) @ ws
    return total


def disc_difference(width):
    """Centre minus face on the axis of a disc of thickness 2 and radius width."""
    t, wt = gauss(0, np.arcsinh(width), 600)
    s, ws = np.sinh(t), wt * np.cosh(t)
    total = 0.0
    for lo, hi in ((-1, 0), (0, 1)):
        z, wz = gauss(lo, hi)
        z = z[:, None]
        kernel = s / np.sqrt(s**2 + z**2) - s / np.sqrt(s**2 + (1 - z)**2)
        total += 2 * pi * wz @ kernel @ ws
    return total


unit = EPS / E2     # turns the formulas into those for unit charge density
coulomb_ball = ball_potential(0) - ball_potential(1)
coulomb_half = ball_potential(0) - ball_potential(0.5)
coulomb_slab = disc_difference(1e4)
assert abs(coulomb_ball / (unit * bending_sphere(1, 1)) - 1) < 1e-3
assert abs(coulomb_half / (unit * bending_sphere(1, 0.5)) - 1) < 1e-3
# the finite disc differs from an endless slab by about 1/width
assert abs(coulomb_slab / (unit * bending_slab(1, 1)) - 1) < 1e-3
coulomb_ratio = coulomb_ball / coulomb_slab
assert abs(coulomb_ratio - 1 / 3) < 1e-3

# Surface average of the potential of one point charge at distance b
for b in (0.3, 0.8, 1.3, 3.0):
    mean = quad(lambda c: 0.5 / np.sqrt(1 + b * b - 2 * b * c), -1, 1)[0]
    assert abs(mean - (1.0 if b < 1 else 1 / b)) < 1e-8


# --- Nonlinear Poisson equation with mobile electrons and surface traps ---
def states_density(temp):
    mass_factor = np.sqrt(M_LONG * M_LIGHT**2)
    return 2 * VALLEYS * mass_factor * (KB * temp / (2 * pi * H2M))**1.5


def shoot(dim, size, n, temp, start):
    """Integrate y = ln(N/electron density) outward; return y and its slope."""
    k = 4 * pi * E2 * n / (EPS * KB * temp)
    r0 = 1e-4 * size
    c = -k * np.expm1(-start)

    def rhs(r, y):
        return [y[1], -k * np.expm1(-y[0]) - (dim - 1) * y[1] / r]
    sol = solve_ivp(rhs, (r0, size), [start + c * r0**2 / (2 * dim), c * r0 / dim],
                    rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def solve_grain(dim, n, temp):
    """Return bending (eV), surface field (V/nm), centre density / N, trap filling."""
    kt = KB * temp
    neutral = np.log(states_density(temp) / n)

    def filling(y):
        return 1 / (1 + np.exp(y + neutral - TRAP_DEPTH / kt))

    def excess(x):
        y, slope = shoot(dim, R, n, temp, np.exp(x))
        return EPS * kt * slope / (4 * pi * E2) - TRAPS * filling(y)
    start = np.exp(brentq(excess, -12, np.log(60), xtol=1e-11))
    y, slope = shoot(dim, R, n, temp, start)
    return kt * (y - start), kt * slope, np.exp(-start), filling(y)


phi_sphere, phi_slab = bending_sphere(N, R), bending_slab(N, R)
field_sphere, field_slab = 2 * phi_sphere / R, 2 * phi_slab / R
need_sphere, need_slab = N * R / 3, N * R
ball = solve_grain(3, N, T_ROOM)
slab = solve_grain(1, N, T_ROOM)
for found, phi, field, need in ((ball, phi_sphere, field_sphere, need_sphere),
                                (slab, phi_slab, field_slab, need_slab)):
    assert abs(found[0] / phi - 1) < 2e-3      # residual electrons are left in
    assert abs(found[1] / field - 1) < 2e-3
    assert abs(found[3] * TRAPS / need - 1) < 2e-3
    assert found[2] < 0.01
ratio_room = ball[0] / slab[0]
assert abs(ratio_room - 1 / 3) < 1e-3
hot_ball, hot_slab = solve_grain(3, N, T_HOT), solve_grain(1, N, T_HOT)
ratio_hot = hot_ball[0] / hot_slab[0]
assert abs(ratio_hot - 1 / 3) < 0.01

# Doping between the two depletion thresholds: the law must fail
N_LIMIT_SLAB, N_LIMIT_SPHERE = TRAPS / R, 3 * TRAPS / R
N_HIGH = 1.2e18 * 1e-21
assert N_LIMIT_SLAB < N_HIGH < N_LIMIT_SPHERE
high_ball, high_slab = solve_grain(3, N_HIGH, T_ROOM), solve_grain(1, N_HIGH, T_ROOM)
ratio_high = high_ball[0] / high_slab[0]
assert high_ball[2] < 0.01 and high_slab[2] > 0.5 and ratio_high > 0.5


# Depleted bodies integrated outward: cylinder, and slab depleted from one face
def depleted_rise(dim, size):
    return shoot(dim, size, N, T_ROOM, 60.0)[0] - 60.0


ratio_cylinder = depleted_rise(2, R) / depleted_rise(1, R)
ratio_one_face = depleted_rise(3, R) / depleted_rise(1, 2 * R)
assert abs(ratio_cylinder - 1 / 2) < 1e-5
assert abs(ratio_one_face - 1 / 12) < 1e-5

# --- Discrete donors placed at random ---
donors = 4 * pi * N * R**3 / 3
rng = np.random.default_rng(7)
grains = 60000
counts = rng.poisson(donors, grains)
radii = R * (1 - rng.random(counts.sum()))**(1 / 3)
owner = np.repeat(np.arange(grains), counts)
samples = np.bincount(owner, weights=E2 / EPS * (1 / radii - 1 / R), minlength=grains)
scatter = 2 / np.sqrt(donors)
assert abs(samples.mean() / phi_sphere - 1) < 0.01
# rare donors very near the centre make the sampled variance converge slowly
assert abs(samples.std() / (scatter * phi_sphere) - 1) < 0.05


# --- Cube of edge 2R with one surface potential, by finite differences ---
def cube_to_slab(n):
    h = 2 / (n + 1)
    lam, vec = eigh_tridiagonal(np.full(n, 2 / h**2), np.full(n - 1, -1 / h**2))
    c = vec[n // 2] * vec.sum(axis=0)
    denom = lam[:, None, None] + lam[None, :, None] + lam[None, None, :]
    cube = np.einsum('i,j,k,ijk->', c, c, c, 1 / denom, optimize=True)
    return cube / np.sum(c / lam)


cube_coarse, cube_ratio = cube_to_slab(59), cube_to_slab(119)
cube_shift = abs(cube_ratio - cube_coarse)
assert cube_shift < 1e-3 and 1 / 3 < cube_ratio < 1


# --- Lowest electron level above the band minimum, hard wall at the surface ---
def lowest_level(phi, left, n):
    h = (R - left) / (n + 1)
    x = left + h * np.arange(1, n + 1)
    kin = H2M / (2 * M_LIGHT * h**2)
    return eigh_tridiagonal(2 * kin + phi * (x / R)**2, np.full(n - 1, -kin),
                            select='i', select_range=(0, 0))[0][0]


zero_sphere, zero_slab = lowest_level(phi_sphere, 0, 1600), lowest_level(phi_slab, -R, 1600)
zero_shift = max(abs(zero_sphere - lowest_level(phi_sphere, 0, 800)),
                 abs(zero_slab - lowest_level(phi_slab, -R, 800)))
quantum_sphere = np.sqrt(2 * phi_sphere * H2M / M_LIGHT) / R
quantum_slab = np.sqrt(2 * phi_slab * H2M / M_LIGHT) / R
assert abs(zero_sphere / (1.5 * quantum_sphere) - 1) < 0.01
assert abs(zero_slab / (0.5 * quantum_slab) - 1) < 0.01
assert zero_shift < 1e-5


# --- WKB tunnelling between two touching grains, added to flow over the top ---
def flow_factor(phi, n):
    kt = KB * T_ROOM
    energy, we = gauss(0, phi, n)
    s, ws = gauss(0, 1, n)
    turn = R * np.sqrt(energy / phi)[:, None]
    r = turn + (R - turn) * s**2
    kappa = np.sqrt(2 * M_LIGHT / H2M * np.maximum(phi * (r / R)**2 - energy[:, None], 0))
    action = (kappa * 2 * s * (R - turn)) @ ws
    return 1 + np.sum(we / kt * np.exp((phi - energy) / kt - 4 * action))


flow_sphere, flow_slab = flow_factor(phi_sphere, 200), flow_factor(phi_slab, 200)
assert abs(flow_factor(phi_sphere, 100) / flow_sphere - 1) < 1e-4
assert abs(flow_factor(phi_slab, 100) / flow_slab - 1) < 1e-4
kt = KB * T_ROOM
assert field_slab * 10 < BREAKDOWN

print(f"e^2 = {E2:.5f} eV nm; kT at {T_ROOM:.0f} K = {kt:.5f} eV")
print(f"grain radius R = {R:.1f} nm; diameter = slab thickness = {2*R:.1f} nm")
print(f"donor density N = {N*1e21:.2e} cm^-3; permittivity = {EPS}")
print(f"trap depth = {TRAP_DEPTH} eV; traps per face = {TRAPS*1e14:.2e} cm^-2")
print(f"masses: long {M_LONG}, light {M_LIGHT} (free-electron masses); valleys {VALLEYS}")
print(f"band density of states at {T_ROOM:.0f} K = {states_density(T_ROOM)*1e21:.3e} cm^-3")
print(f"bending, sphere = {phi_sphere:.4f} eV")
print(f"bending, slab = {phi_slab:.4f} eV")
print(f"ratio from Coulomb integrals = {coulomb_ratio:.5f}")
print(f"ratio cylinder/slab = {ratio_cylinder:.5f}")
print(f"ratio sphere/slab depleted from one face = {ratio_one_face:.5f}")
print(f"surface field, sphere = {field_sphere*10:.4f} MV/cm")
print(f"surface field, slab = {field_slab*10:.4f} MV/cm")
print(f"rough breakdown field of lightly doped silicon = {BREAKDOWN} MV/cm")
print(f"trapped charge needed, sphere = {need_sphere*1e14:.3e} cm^-2")
print(f"trapped charge needed, slab face = {need_slab*1e14:.3e} cm^-2")
print(f"surface/centre electron density, sphere = {np.exp(-phi_sphere/kt):.3e}")
print(f"surface/centre electron density, slab = {np.exp(-phi_slab/kt):.3e}")
print("With mobile electrons, fully ionized donors and self-consistent traps:")
for name, g in (("sphere 300 K", ball), ("slab 300 K", slab),
                ("sphere 400 K", hot_ball), ("slab 400 K", hot_slab),
                ("sphere high N", high_ball), ("slab high N", high_slab)):
    print(f"  {name}: bending {g[0]:.4f} eV, centre n/N {g[2]:.2e}, trap filling {g[3]:.3f}")
print(f"  ratio at {T_ROOM:.0f} K = {ratio_room:.5f}; at {T_HOT:.0f} K = {ratio_hot:.5f}")
print(f"  high N = {N_HIGH*1e21:.2e} cm^-3: ratio = {ratio_high:.3f}")
print(f"depletion limit on N, slab = {N_LIMIT_SLAB*1e21:.2e} cm^-3")
print(f"depletion limit on N, sphere = {N_LIMIT_SPHERE*1e21:.2e} cm^-3")
print(f"centre density / band density of states, slab = {slab[2]*N/states_density(T_ROOM):.2e}")
print(f"mean number of donors in sphere = {donors:.1f}")
print(f"relative rms scatter of bending: formula {scatter:.3f}, "
      f"sampled {samples.std()/phi_sphere:.3f}")
print(f"rms scatter of bending = {scatter*phi_sphere:.4f} eV")
print(f"cube/slab ratio at uniform surface potential = {cube_ratio:.4f}; mesh shift = {cube_shift:.1e}")
print(f"bending, cube of edge 2R at uniform surface potential = {cube_ratio*phi_slab:.4f} eV")
print(f"zero-point energy bound, sphere = {zero_sphere*1e3:.2f} meV")
print(f"zero-point energy bound, slab = {zero_slab*1e3:.2f} meV")
print(f"largest mesh shift of these levels = {zero_shift*1e3:.1e} meV")
print(f"flow factor from tunnelling (WKB estimate, light mass): sphere {flow_sphere:.3f}, slab {flow_slab:.3f}")
print(f"equivalent barrier reduction (same estimate): sphere {kt*np.log(flow_sphere)*1e3:.1f} meV, "
      f"slab {kt*np.log(flow_slab)*1e3:.1f} meV")
print("OK")
```

Output:

```
e^2 = 1.43996 eV nm; kT at 300 K = 0.02585 eV
grain radius R = 25.0 nm; diameter = slab thickness = 50.0 nm
donor density N = 5.00e+17 cm^-3; permittivity = 11.7
trap depth = 0.56 eV; traps per face = 2.00e+12 cm^-2
masses: long 0.92, light 0.19 (free-electron masses); valleys 6
band density of states at 300 K = 2.744e+19 cm^-3
bending, sphere = 0.0806 eV
bending, slab = 0.2417 eV
ratio from Coulomb integrals = 0.33337
ratio cylinder/slab = 0.50000
ratio sphere/slab depleted from one face = 0.08333
surface field, sphere = 0.0644 MV/cm
surface field, slab = 0.1933 MV/cm
rough breakdown field of lightly doped silicon = 0.4 MV/cm
trapped charge needed, sphere = 4.167e+11 cm^-2
trapped charge needed, slab face = 1.250e+12 cm^-2
surface/centre electron density, sphere = 4.434e-02
surface/centre electron density, slab = 8.717e-05
With mobile electrons, fully ionized donors and self-consistent traps:
  sphere 300 K: bending 0.0806 eV, centre n/N 1.27e-07, trap filling 0.208
  slab 300 K: bending 0.2416 eV, centre n/N 4.10e-04, trap filling 0.625
  sphere 400 K: bending 0.0806 eV, centre n/N 2.02e-05, trap filling 0.208
  slab 400 K: bending 0.2400 eV, centre n/N 1.29e-02, trap filling 0.622
  sphere high N: bending 0.1933 eV, centre n/N 1.58e-05, trap filling 0.500
  slab high N: bending 0.2798 eV, centre n/N 8.64e-01, trap filling 0.999
  ratio at 300 K = 0.33340; at 400 K = 0.33563
  high N = 1.20e+18 cm^-3: ratio = 0.691
depletion limit on N, slab = 8.00e+17 cm^-3
depletion limit on N, sphere = 2.40e+18 cm^-3
centre density / band density of states, slab = 7.46e-06
mean number of donors in sphere = 32.7
relative rms scatter of bending: formula 0.350, sampled 0.346
rms scatter of bending = 0.0282 eV
cube/slab ratio at uniform surface potential = 0.4497; mesh shift = 1.4e-04
bending, cube of edge 2R at uniform surface potential = 0.1087 eV
zero-point energy bound, sphere = 15.25 meV
zero-point energy bound, slab = 8.81 meV
largest mesh shift of these levels = 7.1e-05 meV
flow factor from tunnelling (WKB estimate, light mass): sphere 1.477, slab 2.473
equivalent barrier reduction (same estimate): sphere 10.1 meV, slab 23.4 meV
OK
```
